Random methyl–ethyl scrambling between trimethylgallium and triethylgallium

**Question**

I have an exercise on mixed metal-organic sources. Liquid trimethylgallium, GaMe₃, and triethylgallium, GaEt₃, are mixed, and the alkyl groups exchange until equilibrium is reached. Assuming that the methyl and ethyl groups scramble at random, I must show that

[GaMe₂Et][GaMeEt₂] / ([GaMe₃][GaEt₃]) = 9.

My reasoning gives 1. If gallium doesn't care which alkyl group it holds, then the reaction

GaMe₃ + GaEt₃ ⇌ GaMe₂Et + GaMeEt₂

has no energy change, so neither side should be favoured. Where does the 9 come from? And why does the answer not depend on how much of each compound I put in? I would like to see it for a real charge, say 0.20 mol of GaMe₃ and 0.10 mol of GaEt₃ at 300 K.

**Answer**

Neither side is favoured by energy, but the two sides can be formed in different numbers of ways. A mixed molecule has three possible positions for its odd group, whereas an unmixed molecule has one arrangement. Your argument leaves out this counting.

**What "random" assumes**

Each gallium atom carries three alkyl groups, and each molecule contains one gallium atom. No groups are lost, so the liquid must be cold enough for pyrolysis to be negligible. There are very many molecules, so that drawing a few groups does not change the composition of the remainder. Finally, the chance that a site holds methyl does not depend on what the other two sites hold. All four concentrations refer to the same liquid at equilibrium.

Let a be the amount of GaMe₃ charged and b the amount of GaEt₃. These supply 3a methyl groups and 3b ethyl groups. The methyl fraction of all alkyl groups is therefore

p = 3a / (3a + 3b) = a / (a + b),

and the ethyl fraction is q = 1 − p. Exchange moves groups between molecules without creating or destroying them, so p and q stay fixed. Both compounds must be present, which means 0 < p < 1.

**Filling the three sites**

Label the sites of one molecule 1, 2 and 3. Each site holds methyl with probability p and ethyl with probability q, independently of the others, so the probabilities multiply.

For GaMe₃ there is one arrangement, Me Me Me, with probability p³.

For GaMe₂Et there are three: Et Me Me, Me Et Me and Me Me Et. Each has probability p²q. They are the same chemical species, so their probabilities add to 3p²q.

For GaMeEt₂ the methyl group can be on any of three sites, which gives 3pq². For GaEt₃ there is one arrangement, with probability q³.

The four fractions account for every molecule:

p³ + 3p²q + 3pq² + q³ = (p + q)³ = 1.

Let c be the total gallium concentration. Each species has concentration c times its fraction:

[GaMe₃] = c p³
[GaMe₂Et] = 3c p²q
[GaMeEt₂] = 3c pq²
[GaEt₃] = c q³

Call the requested quotient Q. Then

Q = (3c p²q)(3c pq²) / [(c p³)(c q³)]
= 9c² p³q³ / (c² p³q³)
= 9.

The feed ratio drops out because both sides of the reaction contain three methyl and three ethyl groups in total. Each product of concentrations therefore carries the same factor p³q³. The concentration c cancels because there are two molecules on each side.

**Why equal energies do not give 1**

The same number follows from looking at individual exchanges. Suppose that two molecules meet and swap one randomly chosen group each.

If GaMe₃ meets GaEt₃, any choice of groups exchanges a methyl for an ethyl. The products are GaMe₂Et and GaMeEt₂ with probability 1.

Now take the reverse process. GaMe₂Et must give up its one ethyl group, which has probability 1/3. GaMeEt₂ must give up its one methyl group, also with probability 1/3. The reverse conversion therefore has probability 1/9 per swap.

Let k be the common rate constant for a swap between any two molecules. At equilibrium, each elementary conversion is balanced by its own reverse:

k [GaMe₃][GaEt₃] × 1 = k [GaMe₂Et][GaMeEt₂] × 1/9.

Dividing by k [GaMe₃][GaEt₃] and multiplying by 9 gives Q = 9 again. Equal treatment of the groups makes the swaps equally likely, but it does not make the forward and reverse conversions of whole species equally likely.

**Your charge in numbers**

With 0.20 mol of GaMe₃ and 0.10 mol of GaEt₃,

p = 0.20/0.30 = 2/3, q = 1/3.

The total amount of gallium compound is 0.30 mol, so the equilibrium amounts are

GaMe₃: 0.30 × 8/27 = 0.0889 mol
GaMe₂Et: 0.30 × 12/27 = 0.1333 mol
GaMeEt₂: 0.30 × 6/27 = 0.0667 mol
GaEt₃: 0.30 × 1/27 = 0.0111 mol

As a check on the ligand balance, the methyl groups add up to

3 × 0.0889 + 2 × 0.1333 + 0.0667 = 0.600 mol,

which equals the 3 × 0.20 mol supplied.

For concentrations we need a volume. Taking roughly 35 mL for the liquid gives 2.540, 3.810, 1.905 and 0.317 mol/L, in the same order. The volume is rough, so these values are individually good to about two figures; the extra digits are kept for the quotient, from which the volume cancels. The product of the mixed concentrations is 7.256 (mol/L)², and that of the unmixed ones is 0.806 (mol/L)². Hence

Q = 7.256/0.806 = 9.00.

This does not mean that mixed molecules outnumber unmixed ones nine to one. The fraction of mixed molecules is

3p²q + 3pq² = 3pq(p + q) = 3pq,

which is 2/3 here, so the ratio of mixed to unmixed molecules is two to one. Since pq is largest at p = 1/2, the mixed fraction cannot exceed 3/4 under random scrambling.

A direct shuffle shows the same counting at work. When the groups for 1,000,000 molecules with p = 2/3 were shuffled and dealt out in threes, the quotient was 9.057, with a counting error (one standard deviation) of 0.055. That agrees with 9 within about one standard deviation.

**A very unequal feed**

Suppose that there is little ethyl, so q ≪ 1. To leading order in q, the fractions of GaMe₂Et, GaMeEt₂ and GaEt₃ are 3q, 3q² and q³. Nearly all ethyl groups then sit alone on a gallium atom, in GaMe₂Et. The quotient is still 9: with the fraction of GaMe₃ close to 1, the numerator is 3q × 3q² = 9q³ and the denominator is 1 × q³, so both shrink in the same way. At q = 0 the quotient becomes 0/0 and has no meaning.

**If the groups do have a preference**

The factor 9 is an entropy effect, and thermodynamics shows what happens when energy also matters. Let species i have molar energy Eᵢ, mole fraction xᵢ and Wᵢ arrangements, where W is 1, 3, 3, 1 for GaMe₃, GaMe₂Et, GaMeEt₂, GaEt₃. At equilibrium the Wᵢ arrangements of one species are equally populated, so each has mole fraction xᵢ/Wᵢ. In an ideal mixture the chemical potential is then

μᵢ = Eᵢ + RT ln(xᵢ/Wᵢ),

apart from contributions, such as those of vibrations, that are assumed to cancel between the two sides of the reaction. Equilibrium requires

μ(GaMe₂Et) + μ(GaMeEt₂) = μ(GaMe₃) + μ(GaEt₃).

Define the reaction energy as products minus reactants:

ΔE = E(GaMe₂Et) + E(GaMeEt₂) − E(GaMe₃) − E(GaEt₃).

Inserting the chemical potentials and moving the right-hand side to the left gives

ΔE + RT ln Q − RT ln(3 × 3) = 0,

because the ratio of mole fractions equals the ratio of concentrations, Q. Therefore

ln Q = ln 9 − ΔE/(RT),
Q = 9 exp[−ΔE/(RT)].

For ΔE = 0 this returns 9 at any temperature at which the other assumptions hold. The corresponding standard reaction entropy, which compares the species at equal mole fractions, is R ln 9 = 18.27 J/(mol K). A positive ΔE lowers Q. It need not lower the total fraction of mixed molecules, which also depends on how the energy is divided among the species.

At 300 K, RT = 2.494 kJ/mol. A trial value ΔE = +1 kJ/mol gives

Q = 9 exp(−1/2.494) = 6.03,

and ΔE = −1 kJ/mol gives 13.4. An energy of 0.238 kJ/mol is enough to change Q by a factor of 1.1. The value 9 is thus a sensitive reference for random behaviour: a preference well below RT shifts it noticeably.

The converse needs care. Finding Q = 9 does not by itself prove that the groups are random, since an energy gain in one mixed species could cancel an energy cost in the other. With four species and two conserved quantities (the numbers of molecules and of methyl groups), two equilibrium conditions are needed. Random scrambling also requires

[GaMe₂Et]² / ([GaMe₃][GaMeEt₂]) = (3p²q)² / (p³ × 3pq²) = 3.

For the charge above this is 3.810²/(2.540 × 1.905) = 3.00.

**If the exchange has not finished**

Just after mixing there are no mixed molecules, so Q = 0. To see how it rises, use the random-swap model again and let τ be the mean number of swaps per molecule. A swap involves a given site with probability 1/3, so that site has been hit τ/3 times on average. For random, independent swaps the number of hits follows a Poisson distribution, and the probability of no hit is

s = exp(−τ/3).

A site that has been hit holds methyl with probability p, because its latest group came from the whole population. In a molecule that began as GaMe₃, a site holds methyl if it is untouched, or if it was hit and received methyl:

u = s + (1 − s)p = p + sq.

In a molecule that began as GaEt₃, an untouched site holds ethyl, so

v = (1 − s)p = p − sp.

The first kind makes up a fraction p of the molecules and the second a fraction q. Hence the fractions at any τ are

GaMe₃: pu³ + qv³
GaMe₂Et: 3[pu²(1 − u) + qv²(1 − v)]
GaMeEt₂: 3[pu(1 − u)² + qv(1 − v)²]
GaEt₃: p(1 − u)³ + q(1 − v)³

For p = 2/3, Q is 3.09 after 3 swaps per molecule, 7.64 after 6, 8.97 after 12 and 9.00 after 24.

The late approach has a simple form. Write the site probability as p + d, where d = sq for the first kind of molecule and d = −sp for the second. The mean of d is p(sq) + q(−sp) = 0, so there is no correction of first order in s. The mean of d² is

m = p(sq)² + q(sp)² = s²pq(q + p) = s²pq.

Averaging (p + d)³, 3(p + d)²(q − d), 3(p + d)(q − d)² and (q − d)³ to second order gives these relative changes from the equilibrium fractions:

GaMe₃: 3m/p²
GaMe₂Et: m(q − 2p)/(p²q)
GaMeEt₂: m(p − 2q)/(pq²)
GaEt₃: 3m/q²

The relative change of Q is the sum of the two middle entries minus the sum of the outer two. Over the common denominator p²q² it is

m[q(q − 2p) + p(p − 2q) − 3q² − 3p²]/(p²q²)
= −2m(p + q)²/(p²q²)
= −2s²/(pq).

So, when s is much smaller than both p and q,

Q ≈ 9[1 − 2 exp(−2τ/3)/(pq)].

At τ = 12 and pq = 2/9 this gives 8.97, in agreement with the full expression. The model counts swaps, not seconds; converting τ to a time would require the exchange rate.

**Compared with a real bubbler**

Methyl and ethyl are not identical groups, and a real mixture need not have ΔE = 0. I have not computed its value; the trial values of +1 and −1 kJ/mol show that a preference of that size would move Q to 6.0 or 13.4, respectively.

The vapour carried to the reactor also differs in composition from the liquid when the species have different vapour pressures. If each species follows Raoult's law, its partial pressure is xᵢPᵢ, where Pᵢ is the vapour pressure of the pure species. For a randomly scrambled liquid, the same quotient formed from partial pressures is then

Q(vapour) = 9 P(GaMe₂Et) P(GaMeEt₂) / [P(GaMe₃) P(GaEt₃)].

This equals 9 if the two products of vapour pressures happen to be equal. In the hot zone, pyrolysis removes alkyl groups, and the assumption of three groups per gallium atom fails. The numerical output below lists values for the randomly scrambled liquid only, not for the vapour or the hot zone.

Values computed for the example and the checks

```
GaMe3 charged: 0.20 mol
GaEt3 charged: 0.10 mol
Liquid volume (rough): 35 mL
Temperature: 300 K
Methyl fraction p: 0.6667
Ethyl fraction q: 0.3333
GaMe3: fraction 0.2963, amount 0.0889 mol, concentration 2.540 mol/L
GaMe2Et: fraction 0.4444, amount 0.1333 mol, concentration 3.810 mol/L
GaMeEt2: fraction 0.2222, amount 0.0667 mol, concentration 1.905 mol/L
GaEt3: fraction 0.0370, amount 0.0111 mol, concentration 0.317 mol/L
Fraction of mixed molecules: 0.6667
Product of mixed concentrations: 7.256 (mol/L)^2
Product of unmixed concentrations: 0.806 (mol/L)^2
Q from these concentrations: 9.0000
Shuffled molecules: 1000000
Q from shuffle: 9.057, counting error 0.055
Q from swap kinetics at p = 0.200, tau = 90: 9.00000
Q from swap kinetics at p = 0.500, tau = 90: 9.00000
Q from swap kinetics at p = 0.667, tau = 90: 9.00000
Q after 3 swaps per molecule: 3.088
Q after 6 swaps per molecule: 7.636
Q after 12 swaps per molecule: 8.973
Q after 24 swaps per molecule: 9.000
Q at free-energy minimum, dE = +0.0 kJ/mol: 9.000
Q at free-energy minimum, dE = +1.0 kJ/mol: 6.027
Q at free-energy minimum, dE = -1.0 kJ/mol: 13.439
RT: 2.494 kJ/mol
R ln 9: 18.27 J/(mol K)
Energy that lowers Q by the factor 1.1: 0.238 kJ/mol
```
